# Ionic drift along [100] and [111] on a simple cubic lattice: verification in Python

```python
"""Ionic drift on a simple cubic lattice: fields along [100] and [111].

Result under test: v_i = 2 a G sinh(u n_i), u = q E a / (2 k T), where
a = hop length, G = zero-field rate of each of the six hops, q = ion charge,
E = field magnitude, n = unit vector along the field, T = temperature.
The linear mobility is isotropic; the cubic term of the drift along the
field is 2 a G (u^3/6) sum(n_i^4), three times larger for [100] than [111].
Independent roads: a master equation on a finite 3D lattice, and the exact
overdamped drift in a tilted cosine potential (by quadrature).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags
from scipy.sparse.linalg import expm_multiply
from scipy.special import i0

HOPS = np.vstack([np.eye(3, dtype=int), -np.eye(3, dtype=int)])
HALF = 7
SIZE = 2 * HALF + 1
SITES = np.indices((SIZE,) * 3).reshape(3, -1).T - HALF
TAU = 0.05  # propagation time in units of 1/G; the box edge is not reached


def unit(direction):
    vector = np.array(direction, dtype=float)
    return vector / np.linalg.norm(vector)


def propagate(direction, u):
    """Site probabilities after time TAU for an ion starting at the centre."""
    n = unit(direction)
    rows, cols, rates = [], [], []
    for hop in HOPS:
        inside = np.all(np.abs(SITES + hop) <= HALF, axis=1)
        source = np.flatnonzero(inside)
        rows.append(source + int(hop @ np.array([SIZE**2, SIZE, 1])))
        cols.append(source)
        rates.append(np.full(source.size, np.exp(u * (hop @ n))))
    shape = (SIZE**3, SIZE**3)
    gain = csr_matrix((np.concatenate(rates),
                       (np.concatenate(rows), np.concatenate(cols))), shape=shape)
    loss = np.asarray(gain.sum(axis=0)).ravel()
    generator = (gain - diags(loss)).tocsr()
    start = np.zeros(SIZE**3)
    start[SIZE**3 // 2] = 1.0
    return expm_multiply(generator * TAU, start)


def lattice_drift(direction, u):
    """Drift vector in units of a*G from the master equation."""
    return propagate(direction, u) @ SITES / TAU


def continuum_enhancement(u, barrier):
    """Exact overdamped drift / its linear-response value, cosine potential.

    barrier = W/kT; the period is 1 and the tilt per period is 2u (in kT).
    """
    m = 800
    x = np.arange(m)[:, None] / m
    s = np.arange(m + 1)[None, :] / m
    weights = np.full(m + 1, 1.0 / m)
    weights[[0, -1]] *= 0.5

    def potential(y):
        return -0.5 * barrier * np.cos(2 * np.pi * y)

    inner = np.exp(potential(x + s) - potential(x) - 2 * u * s) @ weights
    drift = -np.expm1(-2 * u) / inner.mean()
    return drift / (2 * u / i0(barrier / 2)**2)


def shape_corrected(u, barrier):
    """Hopping enhancement with the tilted-cosine barrier and curvatures."""
    g = 2 * u / (np.pi * barrier)
    root = np.sqrt(1 - g**2)
    return np.sinh(u) / u * root * np.exp(-barrier * (root + g * np.arcsin(g) - 1))


# Example: rough typical values for oxygen vacancies in cubic hafnia
kB = const.k / const.e              # eV/K
charge = 2                          # in units of e
a_nm, W, nu, T0, E0 = 0.25, 0.7, 1e13, 300.0, 2.0   # nm, eV, Hz, K, MV/cm
T_hot = 358.0                       # K, upper temperature of use
film_nm, eps_r, density = 5.0, 20.0, 1e19           # nm, -, cm^-3
E_breakdown = 5.0                   # MV/cm, rough


def reduced_field(E, T):
    return charge * (0.1 * E) * a_nm / (2 * kB * T)   # 1 MV/cm = 0.1 V/nm


def hop_rate(T):
    return nu * np.exp(-W / (kB * T))


def v100(E, T):
    return 2 * a_nm * hop_rate(T) * np.sinh(reduced_field(E, T))


def v111(E, T):
    r3 = np.sqrt(3)
    return 2 * a_nm * hop_rate(T) * r3 * np.sinh(reduced_field(E, T) / r3)


def ratio(u):
    return np.sinh(u) / (np.sqrt(3) * np.sinh(u / np.sqrt(3)))


u0 = reduced_field(E0, T0)
barrier0 = W / (kB * T0)
G0 = hop_rate(T0)

# Master equation against the closed drift vector, at the example's field
drifts = {}
for label in [(1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 1, 0)]:
    drifts[label] = lattice_drift(label, u0)
    assert np.allclose(drifts[label], 2 * np.sinh(u0 * unit(label)), atol=1e-5)
for label in [(1, 0, 0), (1, 1, 1)]:
    along = (drifts[label] @ unit(label)) * unit(label)
    assert np.linalg.norm(drifts[label] - along) < 1e-8
oblique = drifts[(2, 1, 0)]
cosine_angle = oblique @ unit((2, 1, 0)) / np.linalg.norm(oblique)
angle210 = np.degrees(np.arccos(cosine_angle))
assert angle210 > 1.0
assert np.allclose(lattice_drift((2, 1, 0), -0.8),
                   -lattice_drift((2, 1, 0), 0.8), atol=1e-9)

# Linear and cubic coefficients extracted from master-equation drifts
fields = np.array([0.2, 0.4, 0.6, 0.8])
coefficients = {}
for label in drifts:
    n = unit(label)
    reduced = [lattice_drift(label, u) @ n / (2 * u) for u in fields]
    fit = np.linalg.solve(np.vander(fields**2, increasing=True), reduced)
    coefficients[label] = fit[:2]
    assert abs(fit[0] - 1) < 1e-6
    assert abs(fit[1] - np.sum(n**4) / 6) < 1e-5

# Einstein relation: zero-field diffusion coefficient in units of a^2 G
D_reduced = propagate((1, 0, 0), 0.0) @ SITES[:, 0]**2 / (2 * TAU)
linear_slope = coefficients[(1, 1, 1)][0]     # drift / (2 a G u)
assert abs(linear_slope / D_reduced - 1) < 1e-6

# [100] is the fastest and [111] the slowest direction: sum over hops
rng = np.random.default_rng(1)
directions = rng.normal(size=(3000, 3))
directions /= np.linalg.norm(directions, axis=1)[:, None]
for u in [0.3, u0, 6.0]:
    projection = directions @ HOPS.T
    speeds = np.sum(projection * np.exp(u * projection), axis=1)
    slow = 2 * np.sqrt(3) * np.sinh(u / np.sqrt(3))
    assert speeds.max() <= 2 * np.sinh(u) * (1 + 1e-12)
    assert speeds.min() >= slow * (1 - 1e-12)

# Small-field form of the ratio from lattice drifts, large-field form from ratio()
small = 0.2
small_ratio = (lattice_drift((1, 0, 0), small) @ unit((1, 0, 0))
               / (lattice_drift((1, 1, 1), small) @ unit((1, 1, 1))))
assert abs((small_ratio - 1) / small**2 - 1 / 9) < 1e-3
assert abs(ratio(12.0) / (np.exp(12 * (1 - 1 / np.sqrt(3))) / np.sqrt(3)) - 1) < 1e-5

# Continuous diffusion in a cosine potential: midpoint rule and barrier shape
enh100 = continuum_enhancement(u0, barrier0)
enh111 = continuum_enhancement(u0 / np.sqrt(3), barrier0)
hop100 = np.sinh(u0) / u0
hop111 = np.sinh(u0 / np.sqrt(3)) / (u0 / np.sqrt(3))
for exact, u in [(enh100, u0), (enh111, u0 / np.sqrt(3))]:
    assert abs(exact / shape_corrected(u, barrier0) - 1) < 1e-3


def continuum_cubic(scale):
    """Cubic coefficient for a field component equal to scale times u."""
    c1, c2 = [(continuum_enhancement(scale * h, barrier0) - 1) / h**2
              for h in (0.2, 0.4)]
    return (4 * c1 - c2) / 3


cubic100 = continuum_cubic(1.0)
cubic111 = continuum_cubic(1 / np.sqrt(3))
predicted = 1 / 6 - 2 / (np.pi**2 * barrier0) - 2 / (np.pi**2 * barrier0**2)
assert abs(cubic100 - predicted) < 3e-4
assert abs(cubic100 / cubic111 - 3) < 1e-2

# Derived numbers for the example
mobility = charge * (a_nm * 1e-7)**2 * G0 / (kB * T0)       # cm^2/Vs
linear_v = mobility * E0 * 1e6 * 1e7                       # nm/s
tiny = 1e-4
assert abs(v100(tiny, T0) / (linear_v * tiny / E0) - 1) < 1e-6
third100 = linear_v * (1 + u0**2 / 6)
third111 = linear_v * (1 + u0**2 / 18)
u_ten = brentq(lambda u: ratio(u) - 1.1, 0.1, 3.0)
E_ten = E0 * u_ten / u0
heating = brentq(lambda dT: v111(E0, T0 + dT) - v100(E0, T0), 0.0, 50.0)
per_kelvin = 100 * (v100(E0, T0 + 1) / v100(E0, T0) - 1)
wigner = (const.h * nu / (const.k * T0))**2 / 24
field_step = (charge * const.e * density * 1e6 * film_nm * 1e-9
              / (eps_r * const.epsilon_0)) / 1e8           # MV/cm
space_factor = v100(E0 + field_step / 2, T0) / v100(E0 - field_step / 2, T0)
density_1pct = density * 0.01 * E0 / field_step
occupancy = density * (a_nm * 1e-7)**3

print("INPUTS (rough typical values, cubic hafnia)")
print(f"ion charge: {charge} e; hop length: {a_nm} nm; barrier: {W} eV")
print(f"attempt frequency: {nu:.0e} Hz; temperature: {T0:.0f} K")
print(f"field: {E0} MV/cm")
print("COEFFICIENTS of drift/(2aG), from the master equation")
for label, (first, third) in coefficients.items():
    print(f"field along {label}: linear {first:.6f}, cubic {third:.6f}")
print(f"zero-field diffusion coefficient/(a^2 G): {D_reduced:.6f}")
print("EXAMPLE")
print(f"kT: {kB*T0:.5f} eV; W/kT: {barrier0:.3f}")
print(f"energy drop per [100] hop qEa: {2*u0*kB*T0:.4f} eV")
print(f"reduced field u: {u0:.4f}; u/sqrt(3): {u0/np.sqrt(3):.4f}")
print(f"zero-field rate per hop direction G: {G0:.3f} 1/s")
print(f"linear mobility, both directions: {mobility:.3e} cm^2/Vs")
print(f"linear drift, both directions: {linear_v:.3f} nm/s")
print(f"full drift [100]: {v100(E0,T0):.3f} nm/s")
print(f"full drift [111]: {v111(E0,T0):.3f} nm/s")
print(f"ratio [100]/[111]: {ratio(u0):.4f}; 1+u^2/9: {1+u0**2/9:.4f}")
print(f"drift to third order [100]: {third100:.3f} nm/s")
print(f"drift to third order [111]: {third111:.3f} nm/s")
print(f"third-order error [100]: {100*(third100/v100(E0,T0)-1):.2f} %")
print(f"third-order error [111]: {100*(third111/v111(E0,T0)-1):.2f} %")
print(f"angle between drift and field, field along [210]: {angle210:.2f} deg")
print(f"10 % anisotropy: u = {u_ten:.4f}, field = {E_ten:.3f} MV/cm")
print("FIELD TABLE: MV/cm, v[100] nm/s, v[111] nm/s, ratio")
for E in (0.5, 1.0, 2.0, 4.0):
    print(f"{E:.1f}  {v100(E,T0):.3f}  {v111(E,T0):.3f}  "
          f"{ratio(reduced_field(E,T0)):.4f}")
print("NEGLECTED EFFECTS")
print(f"drift/linear drift [100]: hopping {hop100:.4f}, cosine {enh100:.4f}")
print(f"drift/linear drift [111]: hopping {hop111:.4f}, cosine {enh111:.4f}")
print(f"barrier-shape change [100]: {100*(enh100/hop100-1):.2f} %")
print(f"barrier-shape change [111]: {100*(enh111/hop111-1):.2f} %")
print(f"ratio [100]/[111], cosine potential: {enh100/enh111:.4f}")
print(f"cubic coefficients, cosine: {cubic100:.5f} and {cubic111:.5f}")
print(f"ion tunnelling, Wigner estimate: +{100*wigner:.1f} % on all rates")
print(f"drift change for 1 K of heating [100]: {per_kelvin:.2f} %")
print(f"heating that lifts v[111] to the cold v[100]: {heating:.2f} K")
print(f"at {T_hot:.0f} K: v[100] {v100(E0,T_hot):.1f} nm/s, "
      f"v[111] {v111(E0,T_hot):.1f} nm/s")
print(f"at {T_hot:.0f} K: ratio {ratio(reduced_field(E0,T_hot)):.4f}")
print(f"space charge inputs: {density:.0e} cm^-3, {film_nm} nm, eps_r {eps_r}")
print(f"uncompensated space charge, field change: {field_step:.3f} MV/cm")
print(f"resulting v[100] ratio between film faces: {space_factor:.2f}")
print(f"density for a 1 % field change (smooth charge, no image fields): {density_1pct:.2e} cm^-3")
print(f"site occupancy (blocking): {occupancy:.2e}")
print(f"field/rough breakdown field of {E_breakdown} MV/cm: {E0/E_breakdown:.2f}")
print("checks complete")
```

It prints:

```
INPUTS (rough typical values, cubic hafnia)
ion charge: 2 e; hop length: 0.25 nm; barrier: 0.7 eV
attempt frequency: 1e+13 Hz; temperature: 300 K
field: 2.0 MV/cm
COEFFICIENTS of drift/(2aG), from the master equation
field along (1, 0, 0): linear 1.000000, cubic 0.166667
field along (1, 1, 0): linear 1.000000, cubic 0.083333
field along (1, 1, 1): linear 1.000000, cubic 0.055556
field along (2, 1, 0): linear 1.000000, cubic 0.113333
zero-field diffusion coefficient/(a^2 G): 1.000000
EXAMPLE
kT: 0.02585 eV; W/kT: 27.077
energy drop per [100] hop qEa: 0.1000 eV
reduced field u: 1.9341; u/sqrt(3): 1.1166
zero-field rate per hop direction G: 17.399 1/s
linear mobility, both directions: 8.413e-13 cm^2/Vs
linear drift, both directions: 16.825 nm/s
full drift [100]: 29.461 nm/s
full drift [111]: 20.546 nm/s
ratio [100]/[111]: 1.4339; 1+u^2/9: 1.4156
drift to third order [100]: 27.315 nm/s
drift to third order [111]: 20.322 nm/s
third-order error [100]: -7.28 %
third-order error [111]: -1.09 %
angle between drift and field, field along [210]: 6.89 deg
10 % anisotropy: u = 0.9440, field = 0.976 MV/cm
FIELD TABLE: MV/cm, v[100] nm/s, v[111] nm/s, ratio
0.5  4.372  4.261  1.0260
1.0  9.787  8.857  1.1050
2.0  29.461  20.546  1.4339
4.0  208.063  69.487  2.9942
NEGLECTED EFFECTS
drift/linear drift [100]: hopping 1.7510, cosine 1.7007
drift/linear drift [111]: hopping 1.2212, cosine 1.2094
barrier-shape change [100]: -2.87 %
barrier-shape change [111]: -0.97 %
ratio [100]/[111], cosine potential: 1.4063
cubic coefficients, cosine: 0.15888 and 0.05296
ion tunnelling, Wigner estimate: +10.7 % on all rates
drift change for 1 K of heating [100]: 8.68 %
heating that lifts v[111] to the cold v[100]: 4.27 K
at 358 K: v[100] 1698.9 nm/s, v[111] 1306.2 nm/s
at 358 K: ratio 1.3007
space charge inputs: 1e+19 cm^-3, 5.0 nm, eps_r 20.0
uncompensated space charge, field change: 0.905 MV/cm
resulting v[100] ratio between film faces: 2.50
density for a 1 % field change (smooth charge, no image fields): 2.21e+17 cm^-3
site occupancy (blocking): 1.56e-04
field/rough breakdown field of 5.0 MV/cm: 0.40
checks complete
```
